# Ion-Dipole Capture of HCN: Langevin, Locked-Dipole and Su-Chesnavich Rates: verification in Python

```python
"""Capture of a polar molecule (HCN) by a point ion of charge +1, atomic units.
Potential: V = -dip*cos(theta)/r^2 - alpha/(2 r^4); x = dip/sqrt(2 alpha kT).
Results under test:
  Langevin        k_L  = 2 pi sqrt(alpha/mu)
  locked dipole   k_LD = k_L (1 + 2x/sqrt(pi))
  Su-Chesnavich   k_SC = k_L K(x), a fit, compared here with trajectories
  flux bound      k <= k_L (2x/sqrt(pi)) sinh(y)/y^2 exp(y^2/(4x^2)) for every y,
                  and its minimum over y lies below k_LD at 10-500 K,
                  so k_LD is an upper bound there.
dip: dipole moment, alpha: mean polarizability, mu: reduced mass,
inertia: moment of inertia of HCN, y = dip/(R^2 kT) for a sphere of radius R.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp

HARTREE = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
TIME = sc.physical_constants["atomic unit of time"][0]
KB = sc.k / HARTREE
U = sc.atomic_mass / sc.m_e
TO_CM3 = (100 * BOHR) ** 3 / TIME


# ---------- HCN at frozen-core MP2/aug-cc-pVDZ ----------
def molecule(r_ch, r_cn):
    return gto.M(atom=[["H", (0, 0, -r_ch)], ["C", (0, 0, 0)],
                       ["N", (0, 0, r_cn)]],
                 unit="Bohr", basis="aug-cc-pvdz", verbose=0)


def energies(mol, field=(0.0, 0.0, 0.0)):
    """Return HF energy, MP2 energy and the HF object in a uniform field."""
    field = np.array(field)
    mf = scf.RHF(mol)
    h = mf.get_hcore() + np.einsum("x,xij->ij", field, mol.intor("int1e_r"))
    mf.get_hcore = lambda *args: h
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    nuclear = -field @ (mol.atom_charges() @ mol.atom_coords())
    corr = mp.MP2(mf, frozen=2).kernel()[0]
    return mf.e_tot + nuclear, mf.e_tot + nuclear + corr, mf


start, h = np.array([2.04, 2.24]), 0.05
shifts = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1), (1, 1)]
e = [energies(molecule(*(start + h * np.array(s))))[1] for s in shifts]
grad = np.array([e[1] - e[2], e[3] - e[4]]) / (2 * h)
cross = (e[5] - e[1] - e[3] + e[0]) / h**2
hess = np.array([[(e[1] + e[2] - 2 * e[0]) / h**2, cross],
                 [cross, (e[3] + e[4] - 2 * e[0]) / h**2]])
r_ch, r_cn = start - np.linalg.solve(hess, grad)
hcn = molecule(r_ch, r_cn)
F = 0.003
hf0, mp0, mf0 = energies(hcn)
assert mp0 < min(e) + 1e-5
hf_p, mp_p, _ = energies(hcn, (0, 0, F))
hf_m, mp_m, _ = energies(hcn, (0, 0, -F))
mp_x = energies(hcn, (F, 0, 0))[1]
mp_2x = energies(hcn, (2 * F, 0, 0))[1]
dip = abs(mp_p - mp_m) / (2 * F)
alpha_par = -(mp_p + mp_m - 2 * mp0) / F**2
alpha_perp = -2 * (mp_x - mp0) / F**2
alpha = (alpha_par + 2 * alpha_perp) / 3
# field derivative of the HF energy against the HF expectation value
hf_dip = np.linalg.norm(mf0.dip_moment(unit="AU", verbose=0))
assert abs(abs(hf_p - hf_m) / (2 * F) - hf_dip) < 5e-4
# the polarizability must not depend on the field strength used
assert abs(-2 * (mp_2x - mp0) / (2 * F) ** 2 / alpha_perp - 1) < 0.01

masses = np.array(hcn.atom_mass_list(isotope_avg=True))
z = hcn.atom_coords()[:, 2]
inertia = U * masses @ (z - masses @ z / masses.sum()) ** 2
ION_MASS = 20.0
mu_u = ION_MASS * masses.sum() / (ION_MASS + masses.sum())
mu = mu_u * U


# ---------- rate formulas ----------
k_lang = 2 * np.pi * np.sqrt(alpha / mu)


def x_of(kt):
    return dip / np.sqrt(2 * alpha * kt)


def locked_ratio(x):
    return 1 + 2 * x / np.sqrt(np.pi)


def su_chesnavich_ratio(x):
    if x >= 2:
        return 0.4767 * x + 0.6200
    return (x + 0.5090) ** 2 / 10.526 + 0.9754


def flux_ratio(y, x):
    return 2 * x / np.sqrt(np.pi) * np.sinh(y) / y**2 * np.exp(y**2 / (4 * x**2))


def best_flux_ratio(x):
    return minimize_scalar(lambda y: flux_ratio(y, x), bounds=(0.01, 6),
                           method="bounded").fun


# ---------- capture cross sections from the barrier itself ----------
r_grid = np.geomspace(0.3, 2000, 5000)
inv2, inv4 = r_grid**-2, alpha / 2 * r_grid**-4


def b2_numeric(energy, d_eff):
    """Largest b^2 whose effective barrier does not exceed the energy."""
    low, high = 0.0, 50.0
    for _ in range(45):
        mid = (low + high) / 2
        if np.max((mid - d_eff) * inv2 - inv4) <= energy:
            low = mid
        else:
            high = mid
    return low / energy


kt300 = KB * 300
for cosine in (-0.9, -0.05, 0.0, 0.6, 1.0):
    for en in (0.3 * kt300, 4 * kt300):
        formula = max(0.0, np.sqrt(2 * alpha / en) + dip * cosine / en)
        assert abs(b2_numeric(en, dip * cosine) - formula) < 1e-3 * dip / en

# thermal average of the numerical cross sections
t = (np.arange(120) + 0.5) * 0.05
for d_eff, ratio in ((0.0, 1.0), (dip, locked_ratio(x_of(kt300)))):
    sigma = np.pi * np.array([b2_numeric(kt300 * s * s, d_eff) for s in t])
    k_num = np.sqrt(8 * kt300 / (np.pi * mu)) * np.sum(
        2 * t**3 * sigma * np.exp(-t * t)) * 0.05
    assert abs(k_num / (k_lang * ratio) - 1) < 2e-3

# frozen random orientations at energy kT, 300 K
s300 = np.sqrt(2 * alpha * kt300) / dip
cosines = -1 + (np.arange(400) + 0.5) / 200
b2_frozen = np.mean([b2_numeric(kt300, dip * c) for c in cosines])
assert s300 < 1
assert abs(b2_frozen / (dip * (1 + s300) ** 2 / (4 * kt300)) - 1) < 2e-3
frozen_to_langevin = b2_frozen / b2_numeric(kt300, 0.0)
assert frozen_to_langevin > 1


# ---------- flux through a sphere from its definition ----------
def sphere_flux(radius, kt):
    def weight(c):
        return np.exp((dip * c / radius**2 + alpha / (2 * radius**4)) / kt) / 2
    return (4 * np.pi * radius**2 * np.sqrt(kt / (2 * np.pi * mu))
            * quad(weight, -1, 1)[0])


for y in (0.5, 2.0, 4.0):
    flux = sphere_flux(np.sqrt(dip / (y * kt300)), kt300)
    assert abs(flux / (k_lang * flux_ratio(y, x_of(kt300))) - 1) < 1e-6


# ---------- adiabatic channels: slow approach of a fast rotor ----------
# Levels of a linear rotor in a field, for one large j, in units of the free
# rotor energy; they depend only on field/(rotor energy) and on |m|/j.
J_REF = 20
E_REF = J_REF * (J_REF + 1)
field_low = np.geomspace(0.02, 300, 50)
field_high = np.geomspace(350, 1e5, 30)
fields = np.concatenate([field_low, field_high])
levels = []
for m in range(J_REF + 1):
    j = np.arange(m, m + 220)
    off = np.sqrt((j[1:]**2 - m**2) / (4.0 * j[1:]**2 - 1))
    k = J_REF - m
    low_part = np.array([
        eigh_tridiagonal(j * (j + 1.0), -f * E_REF * off, eigvals_only=True,
                         select="i", select_range=(k, k))[0]
        for f in field_low]) / E_REF
    # strong fields: two-dimensional libration plus a constant
    slope = (2 * k + m + 1) * np.sqrt(2 / E_REF)
    const = low_part[-1] + field_low[-1] - slope * np.sqrt(field_low[-1])
    levels.append(np.concatenate(
        [low_part, -field_high + slope * np.sqrt(field_high) + const]))


def adiabatic_ratio(x, n=30):
    """k/k_L when the rotor follows its level; energies in units of kT."""
    grid = -np.log(1 - (np.arange(n) + 0.5) / n)
    e_tr, e_rot = grid[:, None, None], grid[None, :, None]
    f = fields * e_rot
    total = 0.0
    for m, level in enumerate(levels):
        lam = np.min((e_tr + e_rot * (1 - level) + f**2 / (4 * x**2)) / f, axis=2)
        total += (1 if m == 0 else 2) * np.mean(np.maximum(lam, 0))
    return 2 * x / np.sqrt(np.pi) * total / (2 * J_REF + 1)


# ---------- classical trajectories: ion plus linear rotor ----------
def accelerations(pos, axis):
    r2 = np.einsum("ij,ij->j", pos, pos)
    r = np.sqrt(r2)
    r3 = r2 * r
    proj = np.einsum("ij,ij->j", pos, axis)
    acc = (dip / mu / r3) * axis - pos * (
        (3 * dip * proj / (r3 * r2) + 2 * alpha / r3**2) / mu)
    turn = (dip / inertia / r3) * (pos - proj * axis)
    return r, acc, turn


def total_energy(pos, vel, axis, spin):
    r = np.sqrt(np.sum(pos**2, axis=0))
    return (mu * np.sum(vel**2, axis=0) / 2 + inertia * np.sum(spin**2, axis=0) / 2
            - dip * np.sum(pos * axis, axis=0) / r**3 - alpha / (2 * r**4))


def trajectory_rate(kt, n, rng, max_steps=30000):
    """Return k/k_L, its error, unfinished and outer shares, energy errors/kT."""
    x = x_of(kt)
    r_start = np.sqrt(dip / (0.1 * kt))
    r_capture = 0.5 * (alpha / (20 * kt)) ** 0.25
    # centrifugal strength L^2/(2 mu), truncated where no capture is left
    lam_max = dip * (1.5 + 3 / x)
    scale = r_start**2 * kt
    share = 1 - np.exp(-lam_max / scale)
    lam = -scale * np.log(1 - share * rng.random(n))
    pos = np.zeros((3, n))
    pos[0] = r_start
    vel = np.zeros((3, n))
    vel[0] = -np.sqrt(2 * kt / mu * rng.exponential(size=n))
    vel[1] = np.sqrt(2 * lam / mu) / r_start
    y = dip / scale
    c = np.log(np.exp(-y) + rng.random(n) * 2 * np.sinh(y)) / y
    phi = 2 * np.pi * rng.random(n)
    s = np.sqrt(np.maximum(0, 1 - c * c))
    axis = np.array([c, s * np.cos(phi), s * np.sin(phi)])
    spin = rng.normal(size=(3, n)) * np.sqrt(kt / inertia)
    spin -= np.sum(spin * axis, axis=0) * axis
    e_start = total_energy(pos, vel, axis, spin)

    dt_rot = 0.5 / np.sqrt(2 * kt / inertia)
    c1 = min(0.10 * np.sqrt(inertia / dip), 0.04 / np.sqrt(2 * kt / mu))
    c2 = 0.03 / np.sqrt(2 * dip / mu)
    c3 = 0.03 / np.sqrt(alpha / mu)
    captured, outer, drift = 0, 0, []
    r, acc, turn = accelerations(pos, axis)
    for _ in range(max_steps):
        dt = np.minimum(np.minimum(dt_rot, c1 * r),
                        r * r * np.minimum(c2, c3 * r))
        half = dt / 2
        vel = vel + half * acc
        spin = spin + half * turn
        pos = pos + dt * vel
        rate = np.sqrt(np.einsum("ij,ij->j", spin, spin)) + 1e-30
        cs, sn = np.cos(rate * dt), np.sin(rate * dt)
        axis, spin = axis * cs + spin * (sn / rate), spin * cs - axis * (rate * sn)
        # keep the axis a unit vector and the spin perpendicular to it
        axis = axis / np.sqrt(np.einsum("ij,ij->j", axis, axis))
        spin = spin - np.einsum("ij,ij->j", spin, axis) * axis
        r, acc, turn = accelerations(pos, axis)
        vel = vel + half * acc
        spin = spin + half * turn
        inside = r < r_capture
        done = inside | (r > r_start)
        if done.any():
            captured += int(inside.sum())
            outer += int((inside & (lam > 0.9 * lam_max)).sum())
            gone = done & ~inside
            if gone.any():
                e_end = total_energy(pos[:, gone], vel[:, gone],
                                     axis[:, gone], spin[:, gone])
                drift.extend(np.abs(e_end - e_start[gone]) / kt)
            keep = ~done
            pos, vel, axis, spin = (a[:, keep] for a in (pos, vel, axis, spin))
            acc, turn, r = acc[:, keep], turn[:, keep], r[keep]
            lam, e_start = lam[keep], e_start[keep]
            if r.size == 0:
                break
    p = captured / n
    factor = sphere_flux(r_start, kt) * share / k_lang
    return (factor * p, factor * np.sqrt(p * (1 - p) / n), r.size / n,
            outer / max(captured, 1), np.array(drift))


rng = np.random.default_rng(7)
kt_x1 = dip**2 / (2 * alpha)
runs = []
# allowed error of the fit: it is only an estimate for the strongly polar cases
for kt, fit_error in ((10 * KB, 0.15), (500 * KB, 0.15), (kt_x1, 0.03)):
    ratio, err, unfinished, outer, drift = trajectory_rate(kt, 5000, rng)
    x = x_of(kt)
    fit = su_chesnavich_ratio(x)
    runs.append((x, ratio, err))
    bad = np.mean(drift > 0.1)
    print(f"Trajectories T={kt/KB:.0f} K: x={x:.2f}, k/k_L={ratio:.3f}"
          f" +- {err:.3f}, fit {fit:.3f}")
    print(f"  fit minus trajectories: {100*(fit/ratio-1):.1f} %,"
          f" unfinished {100*unfinished:.2f} %")
    print(f"  energy error: median {np.median(drift):.5f} kT, mean"
          f" {drift.mean():.4f} kT, above 0.1 kT {100*bad:.2f} %")
    assert unfinished < 0.01 and outer < 0.02
    assert np.median(drift) < 0.01 and bad < 0.02
    assert abs(ratio - fit) < 3 * err + fit_error * ratio
    assert ratio < best_flux_ratio(x) + 3 * err
    assert ratio > 1 - 3 * err
for x, ratio, err in runs[:2]:
    assert ratio - 3 * err > 1 and ratio + 3 * err < locked_ratio(x)
# at 10 K the rotor is fast compared with the approach
adiabatic_10 = adiabatic_ratio(runs[0][0])
print(f"Adiabatic-channel k/k_L at 10 K: {adiabatic_10:.3f}")
assert abs(adiabatic_10 - runs[0][1]) < 3 * runs[0][2] + 0.05 * runs[0][1]

# ---------- bounds over the whole temperature range ----------
for temp in np.geomspace(10, 500, 60):
    x = x_of(KB * temp)
    assert x > 2
    assert best_flux_ratio(x) <= flux_ratio(2.0, x) * (1 + 1e-9)
    assert flux_ratio(2.0, x) < 2 * x / np.sqrt(np.pi) < locked_ratio(x)
    assert 1 < su_chesnavich_ratio(x) < best_flux_ratio(x)
x_threshold = 1 / np.sqrt(np.log(4 / np.sinh(2.0)))

# ---------- numbers for the text ----------
print(f"HCN bond lengths: CH {r_ch:.3f} bohr, CN {r_cn:.3f} bohr")
print(f"Dipole moment d: {dip:.4f} a.u.")
print(f"Polarizability parallel: {alpha_par:.2f} a.u.")
print(f"Polarizability perpendicular: {alpha_perp:.2f} a.u.")
print(f"Mean polarizability a: {alpha:.3f} a.u.")
print(f"Ion mass {ION_MASS:.1f} u, HCN mass {masses.sum():.3f} u")
print(f"Reduced mass: {mu_u:.4f} u = {mu:.1f} electron masses")
print(f"HCN moment of inertia: {inertia:.0f} a.u.")
print(f"kT at 300 K: {kt300:.4e} hartree")
print(f"Rate conversion: 1 a.u. = {TO_CM3:.4e} cm^3/s")
print(f"Langevin rate: {k_lang:.5f} a.u. = {k_lang*TO_CM3*1e9:.3f}e-9 cm^3/s")
print("Rates in 1e-9 cm^3/s:")
print("  T/K     x      Langevin  Su-Ches.  flux bound  locked")
unit = k_lang * TO_CM3 * 1e9
temps = (10, 30, 100, 300, 500)
for temp in temps:
    x = x_of(KB * temp)
    print(f"  {temp:4d}  {x:7.3f}  {unit:8.3f}  {unit*su_chesnavich_ratio(x):8.3f}"
          f"  {unit*best_flux_ratio(x):9.3f}  {unit*locked_ratio(x):8.3f}")
print("Dimensionless ratios:")
print("  T/K   SC/L     bound/L  LD/L     LD/SC")
for temp in temps:
    x = x_of(KB * temp)
    a, b, c = su_chesnavich_ratio(x), best_flux_ratio(x), locked_ratio(x)
    print(f"  {temp:4d}  {a:7.3f}  {b:7.3f}  {c:7.3f}  {c/a:6.3f}")
print(f"Low-temperature limit of LD/SC: {2/np.sqrt(np.pi)/0.4767:.3f}")
print(f"sinh(2)/4: {np.sinh(2.0)/4:.4f}")
print(f"x above which the y=2 bound is below 2x/sqrt(pi): {x_threshold:.3f}")
print(f"Temperature where x=2: {dip**2/(8*alpha)/KB:.0f} K")
print(f"s at E=kT, 300 K: {s300:.4f}")
print(f"Frozen/Langevin cross section, E=kT, 300 K: {frozen_to_langevin:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Trajectories T=10 K: x=36.47, k/k_L=20.403 +- 0.404, fit 18.006
  fit minus trajectories: -11.7 %, unfinished 0.00 %
  energy error: median 0.00065 kT, mean 0.0013 kT, above 0.1 kT 0.00 %
Trajectories T=500 K: x=5.16, k/k_L=3.272 +- 0.071, fit 3.079
  fit minus trajectories: -5.9 %, unfinished 0.00 %
  energy error: median 0.00067 kT, mean 0.0013 kT, above 0.1 kT 0.00 %
Trajectories T=13302 K: x=1.00, k/k_L=1.195 +- 0.026, fit 1.192
  fit minus trajectories: -0.3 %, unfinished 0.00 %
  energy error: median 0.00040 kT, mean 0.0007 kT, above 0.1 kT 0.00 %
Adiabatic-channel k/k_L at 10 K: 20.222
HCN bond lengths: CH 2.038 bohr, CN 2.237 bohr
Dipole moment d: 1.1915 a.u.
Polarizability parallel: 22.83 a.u.
Polarizability perpendicular: 13.86 a.u.
Mean polarizability a: 16.852 a.u.
Ion mass 20.0 u, HCN mass 27.026 u
Reduced mass: 11.4941 u = 20952.4 electron masses
HCN moment of inertia: 77572 a.u.
kT at 300 K: 9.5004e-04 hartree
Rate conversion: 1 a.u. = 6.1262e-09 cm^3/s
Langevin rate: 0.17819 a.u. = 1.092e-9 cm^3/s
Rates in 1e-9 cm^3/s:
  T/K     x      Langevin  Su-Ches.  flux bound  locked
    10   36.472     1.092    19.656     40.697    46.017
    30   21.057     1.092    11.634     23.529    27.029
   100   11.534     1.092     6.679     12.949    15.298
   300    6.659     1.092     4.142      7.576     9.294
   500    5.158     1.092     3.361      5.945     7.445
Dimensionless ratios:
  T/K   SC/L     bound/L  LD/L     LD/SC
    10   18.006   37.281   42.154   2.341
    30   10.658   21.554   24.761   2.323
   100    6.118   11.862   14.014   2.291
   300    3.794    6.941    8.514   2.244
   500    3.079    5.446    6.820   2.215
Low-temperature limit of LD/SC: 2.367
sinh(2)/4: 0.9067
x above which the y=2 bound is below 2x/sqrt(pi): 3.196
Temperature where x=2: 3326 K
s at E=kT, 300 K: 0.1502
Frozen/Langevin cross section, E=kT, 300 K: 2.202
ALL CHECKS PASSED
```
